\section*{Confinement and in-plane masses of tilted valleys, applied to SrTiO3(111)}

\section{Which masses go into the subband calculation}

A subband calculation for an electron layer at a SrTiO$_3$(111) surface needs two inputs from the bulk bands: a mass for motion along the film normal, which fixes the levels, and a mass tensor for motion in the plane, which fixes how many electrons each level holds. The bulk valleys are ellipsoids whose axes point along the cube edges, so none of them is aligned with the normal. One must decide how to read both masses from a tilted ellipsoid. With light and heavy masses of 0.7 and 10 free-electron masses $m_0$, one in-plane mass is $6.9\,m_0$ if the coupling between normal and in-plane motion is kept, and $1.84\,m_0$ if it is dropped. At fixed density the second choice nearly doubles the Fermi energy.

The masses are derived below first from a continuum Hamiltonian, by completing the square, and then from hopping between atomic layers.

\section{First derivation: completing the square}

\subsection{Setting}

Consider one valley with its minimum at zero wave vector and kinetic energy $\tfrac{\hbar^2}{2}\mathbf K^{T}W\mathbf K$. The inverse-mass tensor $W$ is symmetric, positive definite and independent of position; $M=W^{-1}$ is the mass tensor. The film normal is the unit vector $\mathbf n$, and $z=\mathbf n\cdot\mathbf r$. The potential energy $V(z)$ depends on $z$ alone, and the envelope function vanishes at hard walls or at infinity. The in-plane wave vector $\mathbf k$ is then conserved, while the normal component becomes $k_z=-i\,d/dz$.

Divide $W$ into a normal element, a mixed column and an in-plane block:
\begin{equation}
w_{nn}=\mathbf n^{T}W\mathbf n,\qquad \mathbf w=W_{pn},\qquad W_{pp}.
\end{equation}
The two mixed terms of the quadratic form are equal because $W$ is symmetric, so
\begin{equation}
H=\frac{\hbar^2}{2}\left[w_{nn}k_z^2+2(\mathbf w\cdot\mathbf k)k_z+\mathbf k^{T}W_{pp}\mathbf k\right]+V(z).
\label{eq:H}
\end{equation}

\subsection{Removing the mixed term}

Define $q=\mathbf w\cdot\mathbf k/w_{nn}$. For given $\mathbf k$ it is a number, so it commutes with $k_z$ and
\begin{equation}
w_{nn}(k_z+q)^2=w_{nn}k_z^2+2(\mathbf w\cdot\mathbf k)k_z+\frac{(\mathbf w\cdot\mathbf k)^2}{w_{nn}} .
\end{equation}
The last term is absent from \eqref{eq:H} and must be subtracted:
\begin{equation}
H=\frac{\hbar^2}{2}\left[w_{nn}(k_z+q)^2+\mathbf k^{T}S\,\mathbf k\right]+V(z),
\qquad S=W_{pp}-\frac{\mathbf w\mathbf w^{T}}{w_{nn}} .
\end{equation}
Now write $\psi(z)=e^{-iqz}\varphi(z)$. Since
\begin{equation}
k_z\psi=-i\frac{d}{dz}\left(e^{-iqz}\varphi\right)=e^{-iqz}(k_z-q)\varphi ,
\end{equation}
we have $(k_z+q)\psi=e^{-iqz}k_z\varphi$. The phase factor commutes with $V(z)$, and $\varphi$ vanishes wherever $\psi$ does. Hence
\begin{equation}
\left[-\frac{\hbar^2w_{nn}}{2}\frac{d^2}{dz^2}+V(z)\right]\varphi_j=\varepsilon_j\varphi_j,
\qquad
E_j(\mathbf k)=\varepsilon_j+\frac{\hbar^2}{2}\mathbf k^{T}S\,\mathbf k .
\end{equation}
The equation for $\varphi_j$ does not contain $\mathbf k$. Every subband therefore has the same in-plane dispersion, and the confinement mass is
\begin{equation}
m_z=\frac{1}{w_{nn}}=\frac{1}{\mathbf n^{T}W\mathbf n}.
\label{eq:mz}
\end{equation}

\subsection{The in-plane mass tensor}

Two blocks of the identity $WM=1$ are
\begin{align}
W_{pp}M_{pp}+\mathbf w\,M_{np}&=1, &
\mathbf w^{T}M_{pp}+w_{nn}M_{np}&=0 .
\end{align}
The second gives $M_{np}=-\mathbf w^{T}M_{pp}/w_{nn}$. Inserted in the first, it gives $S\,M_{pp}=1$, so
\begin{equation}
E_j(\mathbf k)=\varepsilon_j+\frac{\hbar^2}{2}\mathbf k^{T}(M_{pp})^{-1}\mathbf k .
\label{eq:SH}
\end{equation}
Equations \eqref{eq:mz} and \eqref{eq:SH} are the Stern--Howard result. The normal mass comes from an element of the \emph{inverse}-mass tensor, the in-plane masses from a block of the \emph{mass} tensor.

The reason lies in the velocity. A bound $\varphi_j$ can be chosen real, so its mean wave vector is zero and $\langle k_z\rangle=-q$ in $\psi$. The mean normal velocity is
\begin{equation}
\langle v_n\rangle=\hbar\left(w_{nn}\langle k_z\rangle+\mathbf w\cdot\mathbf k\right)=0,
\end{equation}
as a stationary bound state requires. In $\hbar\mathbf K=M\mathbf v$ the in-plane part is $\hbar\mathbf k=M_{pp}\mathbf v_p+M_{pn}v_n$. With zero mean $v_n$, the block $M_{pp}$ alone relates mean in-plane velocity to $\mathbf k$.

The shift of $k_z$ by $q$ is a shear of wave-vector space and has unit determinant. Therefore $\det W=w_{nn}\det S$, or $\det M=m_z\det M_{pp}$, and the density-of-states mass of a subband is
\begin{equation}
m_d=\sqrt{\det M_{pp}}=\sqrt{\det M/m_z}.
\end{equation}
For a given bulk valley, an orientation with a larger confinement mass has a smaller density of states.

\subsection{The three $t_{2g}$ valleys}

Treat the $d_{yz}$, $d_{zx}$ and $d_{xy}$ bands as uncoupled. Each has a heavy mass $m_h$ along one cube axis, $x$, $y$ and $z$ respectively, and a light mass $m_l$ along the other two. With $\mathbf e_i$ the unit vector of the heavy axis,
\begin{equation}
W=\frac{1}{m_l}\,1-\left(\frac1{m_l}-\frac1{m_h}\right)\mathbf e_i\mathbf e_i^{T},
\qquad
\frac1{m_{z}^{(i)}}=\frac1{m_l}-n_i^2\left(\frac1{m_l}-\frac1{m_h}\right).
\label{eq:orient}
\end{equation}
If $m_l\ne m_h$, the three masses agree if and only if $n_x^2=n_y^2=n_z^2$, that is, for \{111\} normals. There $n_i^2=1/3$ and
\begin{equation}
\frac1{m_z}=\frac13\left(\frac2{m_l}+\frac1{m_h}\right),\qquad
m_z=\frac{3m_lm_h}{m_l+2m_h}.
\label{eq:mz111}
\end{equation}

For the in-plane block of the $xy$ valley take $\mathbf u=[11\bar2]/\sqrt6$ and $\mathbf v=[1\bar10]/\sqrt2$. From $M=m_l1+(m_h-m_l)\mathbf e_z\mathbf e_z^{T}$, with $u_z^2=2/3$ and $v_z=0$,
\begin{equation}
M_{uu}=m_l+\tfrac23(m_h-m_l)=\frac{m_l+2m_h}{3},\qquad M_{vv}=m_l,\qquad M_{uv}=0.
\label{eq:inplane}
\end{equation}
The threefold rotation about $\mathbf n$ permutes the cube axes, so the other two valleys have the same principal masses with axes turned by $120^\circ$. Their tensors are equal up to rotation.

Two limits help in reading these formulas. For $m_h=m_l$ every mass equals $m_l$. For $m_h\to\infty$ the confinement mass tends to $3m_l/2$, while the larger in-plane mass grows without limit. Confinement on (111) is thus governed by the light mass, because motion along the normal can use the two easy directions.

\section{Second derivation: hopping between (111) layers}

Take a simple cubic lattice of constant $a$ with one orbital per site and nearest-neighbour hopping energies $-t_i$ along the three axes. At small wave vector $2t_i(1-\cos K_ia)\approx t_ia^2K_i^2$, so
\begin{equation}
t_i=\frac{\hbar^2}{2m_ia^2}.
\end{equation}
A $t_{2g}$ orbital has two hoppings $t_l$ and one $t_h$. A site $a(j_1,j_2,j_3)$ lies in the (111) layer $j=j_1+j_2+j_3$, at height $jd$ with $d=a/\sqrt3$. A hop by $+a\mathbf e_i$ raises $j$ by one, whichever axis it follows.

Let the amplitude be $e^{i\mathbf k\cdot\mathbf R}c_j$ with $\mathbf k$ in the plane. Measured from the band bottom, the layer amplitudes obey
\begin{equation}
Ec_j=(2T_0+V_j)c_j-Tc_{j+1}-T^*c_{j-1},\qquad
T=\sum_it_ie^{ik_ia},\quad T_0=\sum_it_i .
\end{equation}
Write $T=|T|e^{i\theta}$ and $c_j=e^{-i\theta j}f_j$. Then $Tc_{j+1}=e^{-i\theta j}|T|f_{j+1}$ and $T^*c_{j-1}=e^{-i\theta j}|T|f_{j-1}$. The phase cancels and
\begin{equation}
Ef_j=\left[2(T_0-|T|)+V_j\right]f_j-|T|\left(f_{j+1}+f_{j-1}-2f_j\right).
\label{eq:chain}
\end{equation}

When $f_j$ varies slowly from layer to layer, the last bracket is $d^2f''$. At $\mathbf k=0$ its coefficient gives
\begin{equation}
\frac{\hbar^2}{2m_z}=T_0d^2=\frac{a^2}{3}\sum_it_i
\quad\Longrightarrow\quad
\frac1{m_z}=\frac13\sum_i\frac1{m_i},
\end{equation}
which is \eqref{eq:mz111}. The equality of the three masses is now a matter of counting: each orbital has the same three hoppings in a different order, all three advance by one layer, and a sum does not depend on order.

The in-plane energy is $2(T_0-|T|)$. Multiplying out,
\begin{equation}
|T|^2=T_0^2-2\sum_{i<j}t_it_j\left[1-\cos(k_i-k_j)a\right]
\approx T_0^2-a^2\sum_{i<j}t_it_j(k_i-k_j)^2 ,
\end{equation}
and the square root to second order in $\mathbf k$ gives
\begin{equation}
2(T_0-|T|)\approx\frac{a^2}{T_0}\sum_{i<j}t_it_j(k_i-k_j)^2 .
\end{equation}
For the $xy$ orbital and $\mathbf k=k\mathbf u$, the differences are $k_x-k_y=0$ and $k_x-k_z=k_y-k_z=3k/\sqrt6$, so the sum is $3t_lt_hk^2$. For $\mathbf k=k\mathbf v$ they are $\sqrt2k$, $k/\sqrt2$ and $-k/\sqrt2$, and the sum is $t_l(2t_l+t_h)k^2$. With $T_0=2t_l+t_h$ the energies are
\begin{equation}
\frac{3a^2t_lt_h}{2t_l+t_h}k^2=\frac{\hbar^2k^2}{2}\,\frac{3}{m_l+2m_h},
\qquad
a^2t_lk^2=\frac{\hbar^2k^2}{2m_l}.
\end{equation}
For a mixture of $\mathbf u$ and $\mathbf v$ the cross terms from $k_x-k_z$ and $k_y-k_z$ cancel. These are the masses in \eqref{eq:inplane}. To first order in $\mathbf k$, $\theta/d=\sqrt3\sum_it_ik_i/T_0$, which equals the continuum $q$.

\section{What each derivation assumes}

The first derivation holds for any ellipsoid, any normal and any $V(z)$, but needs an envelope that is smooth on the atomic scale and a constant $W$. If $W$ changes with $z$, as at a junction of two materials, $q$ becomes $q(z)$. The phase $\exp(-i\int q\,dz)$ still removes it, but $w_{nn}(z)$ and $\mathbf k^{T}S(z)\mathbf k$ stay inside the one-dimensional problem, and subbands need no longer share one in-plane mass.

The second derivation needs no smooth envelope up to \eqref{eq:chain}, and its phase removal holds at any $\mathbf k$. It is tied to the (111) surface and to hops that change the layer by one. It also shows the first lattice correction. The coefficient $|T|$ that sets the confinement energy falls by half the in-plane energy $E_\parallel$. In a uniform field the lowest level $\varepsilon_1$ varies as $|T|^{1/3}$, so
\begin{equation}
E_\parallel\to E_\parallel\left(1-\frac{\varepsilon_1}{6T_0}\right).
\label{eq:latcorr}
\end{equation}

Both derivations treat the orbitals as uncoupled. Cubic symmetry protects the equality of the \emph{diagonal} confinement masses, but it permits a term $-4t'\sin(K_ia)\sin(K_ja)$ between two orbitals with heavy axes $i$ and $j$. Along the normal $K_iK_j=k_z^2/3$. The coefficient of $k_z^2$ is then a matrix with diagonal $\hbar^2/2m_z$ and off-diagonal elements $-4t'a^2/3$. Its eigenvalues are
\begin{equation}
\frac{\hbar^2}{2m_z}-\frac{8t'a^2}{3}\ \ (\text{once}),\qquad
\frac{\hbar^2}{2m_z}+\frac{4t'a^2}{3}\ \ (\text{twice}).
\label{eq:inter}
\end{equation}
Three equal confinement masses are thus a property of the uncoupled model.

\section{An electron layer on SrTiO$_3$(111)}

\subsection{Masses, levels and filling}

Take the rough, round values $m_l=0.7\,m_0$, $m_h=10\,m_0$, $a=0.39$ nm, a uniform field $F=0.5$ MV/cm $=0.05$ V/nm and a sheet density $n_s=3\times10^{13}$ cm$^{-2}$ $=0.3$ nm$^{-2}$. Equation \eqref{eq:orient} gives these confinement masses, in $m_0$:
\begin{center}
\begin{tabular}{lccc}
normal & $yz$ & $zx$ & $xy$\\
(001) & 0.70 & 0.70 & 10.0\\
(110) & 1.31 & 1.31 & 0.70\\
(111) & 1.01 & 1.01 & 1.01
\end{tabular}
\end{center}
On (001) and (110) confinement itself separates the orbitals; on (111) it does not.

For the $xy$ valley along $[11\bar2]$, in units of $1/m_0$, $W_{uu}=0.543$, $w_u=0.626$ and $w_{nn}=1/1.0145$. Hence
\begin{equation}
S_{uu}=0.543-0.626^2\times1.0145=0.145,
\end{equation}
a mass of $6.9\,m_0$. Without the subtraction it would be $1/0.543=1.84\,m_0$.

For $V=eFz$ with a hard wall at $z=0$, the lengths scale with $\ell=(\hbar^2/2m_zeF)^{1/3}$. In the variable $s=z/\ell-\varepsilon/(eF\ell)$ the equation becomes $\varphi''=s\varphi$, whose decaying solution is the Airy function. It must vanish at the wall, so $\varepsilon_j=a_jeF\ell$, where $-a_j$ are the Airy zeros and $a_1=2.338$. With $\hbar^2/2m_0=0.0381$ eV\,nm$^2$,
\begin{equation}
eF\ell=\left(\frac{0.0381\times0.05^2}{1.0145}\right)^{1/3}\text{eV}=45.5\ \text{meV},
\qquad \ell=0.91\ \text{nm}.
\end{equation}
The first three levels lie at 106, 186 and 251 meV. Since $\varepsilon_1\propto F^{2/3}$ and $d\varepsilon_1/dF=e\langle z\rangle$, the mean depth is $2\varepsilon_1/(3eF)=1.4$ nm, about six layer spacings.

The density-of-states mass is $\sqrt{0.7\times6.9}\,m_0=2.20\,m_0$. A parabolic two-dimensional band with both spins holds $m_d/(\pi\hbar^2)$ states per area and energy. Three equal valleys give
\begin{equation}
E_F-\varepsilon_1=\frac{\pi\hbar^2n_s}{3m_d}
=\frac{2\pi\times0.0381\times0.3}{3\times2.20}\ \text{eV}=10.9\ \text{meV}.
\end{equation}
With the mixed term dropped, $m_d$ falls by $\sqrt{6.9/1.84}=1.94$ and this energy rises to 21 meV.

\subsection{How far the neglected effects move the numbers}

The lattice matters little here. The hoppings are $t_l=358$ and $t_h=25$ meV, so $T_0=741$ meV, and \eqref{eq:latcorr} lowers the in-plane energy by 2.4\%. Numerical diagonalization of a 60-layer chain gives $\varepsilon_1=106$ meV and a $[11\bar2]$ mass of $7.07\,m_0$, in line with that estimate.

Inter-orbital hopping matters more. For $t'=20$ meV, \eqref{eq:inter} gives masses of $1.29\,m_0$ (once) and $0.92\,m_0$ (twice); for $t'=-20$ meV they are 0.83 and $1.14\,m_0$. Diagonalizing the chain with all three orbitals splits the lowest level by 10.7 and 10.1 meV respectively, as much as the Fermi energy.

Spin-orbit coupling is larger still. At $\mathbf k=0$, without inter-orbital hopping, the confinement operator is the same for all three orbitals and commutes with the coupling. The $t_{2g}$ states act as a unit angular momentum $\mathbf l$ with reversed sign, so the coupling is $-\xi\,\mathbf l\cdot\mathbf s$. Since $\mathbf l\cdot\mathbf s$ is $1/2$ for total angular momentum $3/2$ and $-1$ for $1/2$, each level splits into four states at $-\xi/2$ and two at $+\xi$. For $\xi=20$ meV the splitting is 30 meV, nearly three times the Fermi energy. The confinement mass survives, but the ellipses near $\mathbf k=0$ do not. Diagonalizing the chain with spin gives masses of 2.0 and $0.93\,m_0$ along $[11\bar2]$ for the lowest four states, where the uncoupled $xy$ valley has $6.9\,m_0$. At the tip of the $xy$ Fermi ellipse, $k=1.4$ nm$^{-1}$, the lowest pair is again 98\% $xy$. The 10.9 meV is therefore the Fermi energy of the uncoupled model and no forecast for a real layer.

The well shape moves the upper levels most. If the carriers end the whole field, Gauss's law requires a relative permittivity $en_s/(\epsilon_0F)=109$, and the field falls from $F$ to zero across the layer. Solving the level equation and Poisson's equation together at 10 K, with this permittivity, gives $\varepsilon_1=91$ meV, 15\% lower, and puts the second level only 14 meV above the first instead of 80 meV. That level lies at the top of the well, where the potential flattens a little over 100 meV above its value at the wall. It is barely bound and moves with temperature: at 2 K it is 12 meV above the first. A finite barrier has a smaller effect. For a height of 2.4 eV and a barrier mass $m_0$, with no field in the barrier, continuity of $\varphi$ and $\varphi'/m$ gives a condition on the Airy function whose numerical root is $\varepsilon_1=100$ meV. With field and density held fixed, Fermi--Dirac filling of the Airy levels puts 6\% of the electrons above the lowest level at 300 K, where $k_BT=26$ meV. In the self-consistent well the levels are closer and this share is several times larger.

\subsection{Beside the real material}

Sheet densities of $10^{13}$ to $10^{14}$ cm$^{-2}$ are usual for SrTiO$_3$ electron layers, and the masses used are of the right size, the heavy one being the less certain. It hardly affects confinement: $m_h=6\,m_0$ would lower $m_z$ by 2\%, but would reduce the larger in-plane mass to $4.2\,m_0$. Real layers also break the assumption of a uniform, prescribed field. The permittivity of SrTiO$_3$ is roughly 300 at room temperature in weak field, far higher when cold, and falls in strong field. With 300 in place of 109 at the same density, the surface field would be 0.18 MV/cm. A uniform field of that size gives $\varepsilon_1$ of about 54 meV, and the fall of the field across the layer lowers the level further. The cold case differs far more. If the mobile carriers alone end the field, common fits of the field-dependent permittivity give at this density an effective value of several thousand and a surface field of order 0.01 MV/cm. The level spacing in such a field is a few meV, below the 10.9 meV found above, so more than one level fills. The field and density chosen here, and the 10 K calculation with permittivity 109, are therefore model values and do not describe a cold layer. Strain, trigonal crystal fields and the dressing of electrons by phonons are left out; the first two can split the orbitals even at $\mathbf k=0$.

For a self-consistent calculation on (111), \eqref{eq:mz111} and \eqref{eq:inplane} are suitable inputs when the in-plane energy differences between orbitals exceed the spin-orbit and inter-orbital energies over most of the Fermi line. With the masses above and all electrons in the lowest level, the nearest other orbital is more than 30 meV away on only 27\% of the arc length of the $xy$ Fermi line at $3\times10^{13}$ cm$^{-2}$ and on 45\% at $10^{14}$ cm$^{-2}$. Weighted by the density of states, the shares are 42\% and 59\%. The usual densities thus fail this condition or meet it only marginally. Where two ellipses cross, the difference vanishes at any filling, and the orbitals can still mix there. Where the condition fails, the three orbitals must be solved together, with the mixed terms of \eqref{eq:H} kept in each, because the phases $e^{-iqz}$ differ between valleys and no common phase removes them.
